# Exchange, Spin-Orbit Coupling and the Polar Kerr Angle of a Collinear Ferromagnet: verification in Python

```python
"""
Result under test: in a collinear magnet the antisymmetric optical conductivity
needs both exchange splitting and spin-orbit coupling (SOC), begins linearly in
the SOC strength zeta, and with sigma_xx determines the polar Kerr angle:
  theta_K + i*eta_K = -sigma_xy / (sigma_xx*sqrt(1 + 4*pi*i*sigma_xx/omega)).

Model: simple-cubic lattice, one s and three p orbitals, two spins.
  exch : exchange splitting, H contains -exch/2 * sigma_z
  zeta : SOC strength, H contains zeta * L.S with S = sigma/2
  z    : omega + i*eta, photon frequency plus broadening
Hartree atomic units (Gaussian form); energies are relative to the chemical
potential; theta = k*a is the dimensionless crystal momentum.
"""
import numpy as np
from scipy import constants as const
from scipy.special import expit

LATTICE = 6.0
VOLUME = LATTICE**3
E_S, E_P = -0.10, 0.05
V_SS, V_SP, V_PP_SIGMA, V_PP_PI = -0.02, 0.04, 0.05, -0.01
KT, ETA = 0.01, 0.02
EXCH, ZETA, OMEGA = 0.06, 0.02, 0.15
Z = OMEGA + 1j * ETA

PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L_ORB = np.zeros((3, 4, 4), complex)
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L_ORB[i, j + 1, k + 1] = -1j
    L_ORB[i, k + 1, j + 1] = 1j


def mesh(n, reduced=False):
    """Midpoint mesh; the reduced one uses the twofold axis and mirror plane."""
    t = 2 * np.pi * (np.arange(n) + 0.5) / n - np.pi
    half = t[t > 0] if reduced else t
    grid = np.meshgrid(half, t, half, indexing="ij")
    return np.stack([g.ravel() for g in grid], axis=1)


def orbital(theta, e_s=E_S, e_p=E_P):
    """Spinless Hamiltonian and its x and y velocities."""
    c, s = np.cos(theta), np.sin(theta)
    h = np.zeros((len(theta), 4, 4), complex)
    v = np.zeros((3, len(theta), 4, 4), complex)
    h[:, 0, 0] = e_s + 2 * V_SS * c.sum(axis=1)
    for a in range(3):
        p = a + 1
        v[a, :, 0, 0] = -2 * V_SS * s[:, a]
        h[:, 0, p] = 2j * V_SP * s[:, a]
        h[:, p, 0] = -2j * V_SP * s[:, a]
        v[a, :, 0, p] = 2j * V_SP * c[:, a]
        v[a, :, p, 0] = -2j * V_SP * c[:, a]
        h[:, p, p] += e_p
        for b in range(3):
            hop = V_PP_SIGMA if a == b else V_PP_PI
            h[:, p, p] += 2 * hop * c[:, b]
            v[b, :, p, p] -= 2 * hop * s[:, b]
    return h, LATTICE * v[0], LATTICE * v[1]


def spinful(orb, exch, zeta_z, zeta_flip=None):
    """Add spin, exchange, and the L_z S_z and spin-flip parts of SOC."""
    if zeta_flip is None:
        zeta_flip = zeta_z
    one = np.eye(2)[None]
    h, vx, vy = [np.kron(one, m) for m in orb]
    local = -0.5 * exch * np.kron(PAULI[2], np.eye(4))
    local = local + 0.5 * zeta_z * np.kron(PAULI[2], L_ORB[2])
    for a in (0, 1):
        local = local + 0.5 * zeta_flip * np.kron(PAULI[a], L_ORB[a])
    return h + local, vx, vy


def kernel(x, y, z):
    """[(f(x)-f(y))/(y-x)]/(z-y+x), with the smooth limit at x = y."""
    u = (y - x) / (2 * KT)
    small = np.abs(u) < 1e-6
    safe = np.where(small, 1.0, u)
    ratio = np.where(small, 1.0, np.sinh(safe) / safe)
    f_div = ratio / (4 * KT * np.cosh(x / (2 * KT)) * np.cosh(y / (2 * KT)))
    return f_div / (z - y + x)


def rotate(u, matrix):
    return u.conj().swapaxes(1, 2) @ matrix @ u


def conductivity(system, z=Z, volume=VOLUME):
    """2x2 conductivity tensor from the linear-response sum over states."""
    h, vx, vy = system
    e, u = np.linalg.eigh(h)
    v = [rotate(u, vx), rotate(u, vy)]
    w = kernel(e[:, :, None], e[:, None, :], z)
    out = [[np.sum(w * a * b.swapaxes(1, 2)) for b in v] for a in v]
    return 1j * np.array(out) / (volume * len(e))


def hall(tensor):
    return 0.5 * (tensor[0, 1] - tensor[1, 0])


def divided(func, x1, x2):
    """Divided difference, a centred derivative where arguments coincide."""
    close = np.abs(x1 - x2) < 2e-5
    mid = 0.5 * (x1 + x2)
    p = np.where(close, mid + 1e-5, x1)
    q = np.where(close, mid - 1e-5, x2)
    return (func(p) - func(q)) / (p - q)


def block_slope(orb, shift, z=Z):
    """Derivative of the Hall conductivity of one spin block along L_z."""
    h, vx, vy = orb
    e, u = np.linalg.eigh(h + shift * np.eye(4))
    x, y = rotate(u, vx), rotate(u, vy)
    lz = rotate(u, L_ORB[2])
    e1, e2, e3 = e[:, :, None, None], e[:, None, :, None], e[:, None, None, :]
    d1 = divided(lambda t: kernel(t, e3, z), e1, e2)
    d2 = divided(lambda t: kernel(e3, t, z), e1, e2)

    def part(a, b):
        first = np.einsum("knpm,knp,kpm,kmn->", d1, lz, a, b)
        second = np.einsum("kmqn,knm,kmq,kqn->", d2, a, lz, b)
        return first + second

    return 0.5j * (part(x, y) - part(y, x)) / (VOLUME * len(e))


def linear_coefficient(orb, exch):
    up = block_slope(orb, -0.5 * exch)
    down = block_slope(orb, 0.5 * exch)
    return 0.5 * (up - down), up, down


def density_matrix(h):
    e, u = np.linalg.eigh(h)
    return (u * expit(-e / KT)[:, None, :]) @ u.conj().swapaxes(1, 2)


def kicked_response(theta, shift):
    """sigma_xy, sigma_yy from exact evolution after a vector-potential kick.
    The shifted equilibrium carries no current in a full zone; it is removed
    so that the discrete mesh respects this too."""
    moved = theta + np.array([0.0, shift, 0.0])
    h0 = spinful(orbital(theta), EXCH, ZETA)[0]
    h1, vx, vy = spinful(orbital(moved), EXCH, ZETA)
    e, u = np.linalg.eigh(h1)
    rho = rotate(u, density_matrix(h0) - density_matrix(h1))
    laplace = 1j / (Z - e[:, :, None] + e[:, None, :])
    out = [np.sum(rho * laplace * rotate(u, v).swapaxes(1, 2))
           for v in (vx, vy)]
    return np.array(out) * LATTICE / (shift * VOLUME * len(theta))


def reflected_field(eps_xx, eps_xy):
    """Match Maxwell fields at the surface for incident x polarization."""
    m = np.zeros((4, 4), complex)          # acts on (Ex, Ey, Hx, Hy)
    m[0, 3], m[1, 2] = 1, -1
    m[2, 0], m[2, 1] = eps_xy, -eps_xx
    m[3, 0], m[3, 1] = eps_xx, eps_xy
    index, modes = np.linalg.eig(m)
    inside = modes[:, index.imag > 0]
    assert inside.shape[1] == 2
    outside = np.array([[1, 0], [0, 1], [0, 1], [-1, 0]], complex)
    incident = np.array([1, 0, 0, 1], complex)
    return np.linalg.solve(np.hstack([outside, -inside]), -incident)[:2]


def kerr_formula(s_xx, s_xy, omega):
    return -s_xy / (s_xx * np.sqrt(1 + 4j * np.pi * s_xx / omega))


def kagome_hall(polar_angle):
    """Hall response without SOC for three local moments at 120 degrees."""
    n = 12
    g = (np.arange(n) + 0.5) / n
    g1, g2 = [q.ravel() for q in np.meshgrid(g, g, indexing="ij")]
    a1, a2 = np.array([1.0, 0.0]), np.array([0.5, np.sqrt(3) / 2])
    recip = 2 * np.pi * np.linalg.inv(np.array([a1, a2])).T
    kpts = np.outer(g1, recip[0]) + np.outer(g2, recip[1])
    h = np.zeros((n * n, 3, 3), complex)
    v = np.zeros((2, n * n, 3, 3), complex)
    for i, j, d in [(0, 1, a1 / 2), (0, 2, a2 / 2), (1, 2, (a2 - a1) / 2)]:
        phase = kpts @ d
        for p, q in [(i, j), (j, i)]:
            h[:, p, q] = -0.1 * np.cos(phase)
            for c in range(2):
                v[c, :, p, q] = 0.1 * d[c] * np.sin(phase)
    local = np.zeros((6, 6), complex)
    for site in range(3):
        phi = 2 * np.pi * site / 3
        moment = [np.sin(polar_angle) * np.cos(phi),
                  np.sin(polar_angle) * np.sin(phi), np.cos(polar_angle)]
        spin = sum(c * s for c, s in zip(moment, PAULI))
        projector = np.zeros((3, 3))
        projector[site, site] = 1
        local -= 0.05 * np.kron(spin, projector)
    one = np.eye(2)[None]
    system = (np.kron(one, h) + local, np.kron(one, v[0]), np.kron(one, v[1]))
    return hall(conductivity(system, 0.10 + 0.02j, np.sqrt(3) / 2))


# ---- tests on a small mesh, where the symmetry statements are exact ----
theta8 = mesh(8)
orb8 = orbital(theta8)
full8 = conductivity(spinful(orb8, EXCH, ZETA))
kick = 0.5 * (kicked_response(theta8, 1e-4) + kicked_response(theta8, -1e-4))
assert abs(kick[0] - full8[0, 1]) < 1e-3 * abs(full8[0, 1])
assert abs(kick[1] - full8[1, 1]) < 1e-4 * abs(full8[1, 1])

# fourfold symmetry, and validity of the reduced mesh
assert abs(full8[0, 0] - full8[1, 1]) < 1e-10
assert abs(full8[0, 1] + full8[1, 0]) < 1e-10
small_set = conductivity(spinful(orbital(mesh(8, True)), EXCH, ZETA))
assert np.max(np.abs(small_set - full8)) < 1e-10

# both couplings are needed; the response is odd in the exchange splitting
no_exchange = hall(conductivity(spinful(orb8, 0.0, ZETA)))
no_soc = hall(conductivity(spinful(orb8, EXCH, 0.0)))
reversed_m = hall(conductivity(spinful(orb8, -EXCH, ZETA)))
assert abs(no_exchange) < 1e-11 and abs(no_soc) < 1e-11
assert abs(hall(full8)) > 1e-6
assert abs(reversed_m + hall(full8)) < 1e-11

# linear coefficient from states without SOC against full diagonalization
coef8 = linear_coefficient(orb8, EXCH)[0]
step = 1e-4
numeric8 = (hall(conductivity(spinful(orb8, EXCH, step)))
            - hall(conductivity(spinful(orb8, EXCH, -step)))) / (2 * step)
assert abs(numeric8 - coef8) < 1e-3 * abs(coef8)
c_one = linear_coefficient(orb8, 2e-4)[0]
c_two = linear_coefficient(orb8, 4e-4)[0]
assert abs(c_two / c_one - 2) < 0.02

# parity in zeta of the two parts of SOC
z_plus = hall(conductivity(spinful(orb8, EXCH, ZETA, 0.0)))
z_minus = hall(conductivity(spinful(orb8, EXCH, -ZETA, 0.0)))
flip_plus = hall(conductivity(spinful(orb8, EXCH, 0.0, ZETA)))
flip_minus = hall(conductivity(spinful(orb8, EXCH, 0.0, -ZETA)))
assert abs(z_plus + z_minus) < 1e-11
assert abs(flip_plus - flip_minus) < 1e-11
flip_a = hall(conductivity(spinful(orb8, EXCH, 0.0, 5e-4)))
flip_b = hall(conductivity(spinful(orb8, EXCH, 0.0, 1e-3)))
assert abs(flip_b / flip_a - 4) < 0.1

# the diagonal conductivity has no term linear in zeta
diag = [conductivity(spinful(orb8, EXCH, q))[0, 0] for q in (0.0, 5e-4, 1e-3)]
diag_ratio = (diag[2] - diag[0]) / (diag[1] - diag[0])
assert abs(diag_ratio - 4) < 0.2

# rigid splitting of an insulator with equally filled spin channels
gap_c, gap_up, gap_down = linear_coefficient(orbital(theta8, -0.4, 0.4), EXCH)
assert abs(gap_up) > 1e-8
assert abs(gap_c) < 1e-5 * abs(gap_up)

# collinearity matters: a noncoplanar texture works without SOC
coplanar = kagome_hall(np.pi / 2)
umbrella = kagome_hall(np.pi / 4)
assert abs(coplanar) < 1e-11 and abs(umbrella) > 1e-6

# ---- worked example on a fine mesh ----
N_MAIN, N_CHECK = 32, 44
orb = orbital(mesh(N_MAIN, True))
main_system = spinful(orb, EXCH, ZETA)
main = conductivity(main_system)
s_xx, s_xy = main[0, 0], hall(main)
# a quarter of the zone mixes x and y unequally only through rounding
assert abs(main[0, 0] - main[1, 1]) < 1e-9
check = conductivity(spinful(orbital(mesh(N_CHECK, True)), EXCH, ZETA))
change_xx = abs(check[0, 0] / s_xx - 1)
change_xy = abs(hall(check) / s_xy - 1)
assert change_xx < 0.02 and change_xy < 0.02
coef = linear_coefficient(orb, EXCH)[0]
occupation = np.einsum("kii->i", density_matrix(main_system[0])).real
occupation /= len(orb[0])
n_up, n_down = occupation[:4].sum(), occupation[4:].sum()

eps_xx = 1 + 4j * np.pi * s_xx / OMEGA
eps_xy = 4j * np.pi * s_xy / OMEGA
kerr = kerr_formula(s_xx, s_xy, OMEGA)
field = reflected_field(eps_xx, eps_xy)
ratio = field[1] / field[0]
error_full = abs(kerr / ratio - 1)
weak = reflected_field(eps_xx, eps_xy / 10)
error_weak = abs((kerr / 10) / (weak[1] / weak[0]) - 1)
assert error_full < 0.05
assert error_weak < 0.05 * error_full + 1e-9
cross = np.conj(field[0]) * field[1]
power = np.abs(field)**2
azimuth = 0.5 * np.arctan2(2 * cross.real, power[0] - power[1])
ellipticity = 0.5 * np.arcsin(2 * cross.imag / power.sum())
assert abs(azimuth + 1j * ellipticity - kerr) < 0.05 * abs(kerr)
s_xx_zero = conductivity(spinful(orb, EXCH, 0.0))[0, 0]
kerr_linear = kerr_formula(s_xx_zero, coef * ZETA, OMEGA)

si_unit = const.e**2 / (const.hbar * const.value("Bohr radius"))
ev = const.value("Hartree energy in eV")
deg = 180 / np.pi


def show(label, value, unit=""):
    if isinstance(value, (complex, np.complexfloating)):
        text = f"{value.real:.4e} {value.imag:+.4e}i"
    else:
        text = f"{value:.5g}"
    print(f"{label}: {text} {unit}".rstrip())


show("lattice constant", LATTICE, "bohr")
print(f"onsite E_s, E_p: {E_S}, {E_P} hartree")
print(f"hoppings ss, sp, pp-sigma, pp-pi: {V_SS}, {V_SP}, "
      f"{V_PP_SIGMA}, {V_PP_PI} hartree")
print(f"kT, eta: {KT}, {ETA} hartree")
print(f"exchange, zeta, omega: {EXCH}, {ZETA}, {OMEGA} hartree")
show("photon energy", OMEGA * ev, "eV")
show("spin-up electrons per cell", n_up)
show("spin-down electrons per cell", n_down)
show("sigma_xx", s_xx, "a.u.")
show("sigma_xy", s_xy, "a.u.")
show("sigma_xy converted", s_xy * si_unit, "S/m")
show("linear coefficient C", coef, "a.u./hartree")
show("C*zeta", coef * ZETA, "a.u.")
print(f"mesh {N_MAIN} to {N_CHECK}, relative change xx, xy: "
      f"{change_xx:.1e}, {change_xy:.1e}")
for q in (0.0025, 0.005, 0.01, 0.02, 0.04):
    value = hall(conductivity(spinful(orb, EXCH, q)))
    show(f"zeta={q} hartree, sigma_xy/(C*zeta)", value / (coef * q))
show("eps_xx", eps_xx)
show("eps_xy", eps_xy)
show("refractive index", np.sqrt(eps_xx))
show("Kerr rotation + i ellipticity, formula", kerr, "rad")
show("same, formula", kerr * deg, "degree")
show("same, Maxwell matching", (azimuth + 1j * ellipticity) * deg, "degree")
show("same, first order in zeta", kerr_linear * deg, "degree")
show("Kerr formula relative error", error_full)
show("same with eps_xy/10", error_weak)
for w in (0.05, 0.10, 0.15, 0.20):
    t = conductivity(main_system, w + 1j * ETA)
    show(f"omega={w} hartree, sigma_xx", t[0, 0], "a.u.")
    show(f"omega={w} hartree, sigma_xy", hall(t), "a.u.")
    show(f"omega={w} hartree, Kerr",
         kerr_formula(t[0, 0], hall(t), w) * deg, "degree")
print("Small 8x8x8 mesh, symmetry tests:")
show("|sigma_xy| with both couplings", abs(hall(full8)), "a.u.")
show("|sigma_xy| without exchange", abs(no_exchange), "a.u.")
show("|sigma_xy| without SOC", abs(no_soc), "a.u.")
show("sigma_xy, L_z S_z part only", z_plus, "a.u.")
show("sigma_xy, spin-flip part only", flip_plus, "a.u.")
show("insulator, spin-up slope K", gap_up, "a.u./hartree")
show("insulator, |C|/|K|", abs(gap_c) / abs(gap_up))
show("kagome without SOC, coplanar |sigma_xy|", abs(coplanar), "e^2/hbar")
show("kagome without SOC, umbrella |sigma_xy|", abs(umbrella), "e^2/hbar")
print("ALL CHECKS PASSED")
```

Output:

```
lattice constant: 6 bohr
onsite E_s, E_p: -0.1, 0.05 hartree
hoppings ss, sp, pp-sigma, pp-pi: -0.02, 0.04, 0.05, -0.01 hartree
kT, eta: 0.01, 0.02 hartree
exchange, zeta, omega: 0.06, 0.02, 0.15 hartree
photon energy: 4.0817 eV
spin-up electrons per cell: 2.0457
spin-down electrons per cell: 1.4252
sigma_xx: 3.5022e-02 +5.4974e-02i a.u.
sigma_xy: -1.7562e-03 +4.7644e-05i a.u.
sigma_xy converted: -8.0781e+03 +2.1916e+02i S/m
linear coefficient C: -8.0424e-02 +4.9185e-03i a.u./hartree
C*zeta: -1.6085e-03 +9.8371e-05i a.u.
mesh 32 to 44, relative change xx, xy: 7.7e-05, 3.0e-03
zeta=0.0025 hartree, sigma_xy/(C*zeta): 1.0109e+00 +9.3256e-03i
zeta=0.005 hartree, sigma_xy/(C*zeta): 1.0222e+00 +1.7424e-02i
zeta=0.01 hartree, sigma_xy/(C*zeta): 1.0451e+00 +2.9666e-02i
zeta=0.02 hartree, sigma_xy/(C*zeta): 1.0895e+00 +3.7013e-02i
zeta=0.04 hartree, sigma_xy/(C*zeta): 1.1471e+00 -1.3708e-02i
eps_xx: -3.6055e+00 +2.9340e+00i
eps_xy: -3.9914e-03 -1.4712e-01i
refractive index: 7.2213e-01 +2.0315e+00i
Kerr rotation + i ellipticity, formula: -7.9491e-03 -9.6480e-03i rad
same, formula: -4.5545e-01 -5.5279e-01i degree
same, Maxwell matching: -4.5528e-01 -5.5308e-01i degree
same, first order in zeta: -4.5636e-01 -4.8240e-01i degree
Kerr formula relative error: 0.00055136
same with eps_xy/10: 5.5134e-06
omega=0.05 hartree, sigma_xx: 9.5081e-02 +8.0350e-02i a.u.
omega=0.05 hartree, sigma_xy: 1.1947e-03 +7.9210e-03i a.u.
omega=0.05 hartree, Kerr: -6.1228e-01 +2.6196e-01i degree
omega=0.1 hartree, sigma_xx: 5.7787e-02 +7.4737e-02i a.u.
omega=0.1 hartree, sigma_xy: -3.5933e-03 +2.7254e-03i a.u.
omega=0.1 hartree, Kerr: -7.6670e-01 -2.9381e-01i degree
omega=0.15 hartree, sigma_xx: 3.5022e-02 +5.4974e-02i a.u.
omega=0.15 hartree, sigma_xy: -1.7562e-03 +4.7644e-05i a.u.
omega=0.15 hartree, Kerr: -4.5545e-01 -5.5279e-01i degree
omega=0.2 hartree, sigma_xx: 3.0059e-02 +3.9092e-02i a.u.
omega=0.2 hartree, sigma_xy: -7.6079e-04 -4.1746e-04i a.u.
omega=0.2 hartree, Kerr: 2.8428e-02 -6.5229e-01i degree
Small 8x8x8 mesh, symmetry tests:
|sigma_xy| with both couplings: 0.001823 a.u.
|sigma_xy| without exchange: 9.5466e-19 a.u.
|sigma_xy| without SOC: 5.1371e-19 a.u.
sigma_xy, L_z S_z part only: -1.4154e-03 -1.8552e-04i a.u.
sigma_xy, spin-flip part only: -3.4573e-04 -1.1094e-04i a.u.
insulator, spin-up slope K: 1.4073e-05 +4.5207e-06i a.u./hartree
insulator, |C|/|K|: 2.0135e-09
kagome without SOC, coplanar |sigma_xy|: 1.1384e-17 e^2/hbar
kagome without SOC, umbrella |sigma_xy|: 0.022949 e^2/hbar
ALL CHECKS PASSED
```
